**Steady impurity pile-up ahead of an amorphous-crystal interface**

The program tests the profile \(C(x)=C_0[1+\frac{1-k}{k}e^{-vx/D}]\), where \(x\) is the distance ahead of the interface, \(v\) its speed, \(D\) the impurity diffusivity in the amorphous phase, \(k\) the crystal-to-amorphous concentration ratio at the interface, and \(C_0\) the initial concentration. A finite-volume simulation in the fixed frame starts from a uniform layer; for \(k=0.3\) and \(k=2\) the program asserts agreement with the steady profile, the decay length \(D/v\) and the stored excess. The fitted decay lengths are 1.0027 times \(D/v\) in both cases. For \(k=0.1\) it asserts the slow approach to the steady state, with a fitted rate of 0.0897 per \(D/v\) of growth against the predicted 0.0900. A separate two-phase flux balance asserts that diffusion in a long crystal leaves the steady interface value unchanged, and that a uniform drift speed \(u\) away from the interface changes the decay length to \(D/(v-u)\). In the example with rough values for gold in amorphous silicon, \(D/v\) is 30 nm. The model leaves out precipitation, although the crystal would be strongly supersaturated with gold. After 1500 nm of regrowth the crystal concentration is only 0.40 of its steady value, while the decay length fitted to the excess over \(C_0\) is already within 2% of \(D/v\).

## Check in Python

```python
"""
Steady impurity profile ahead of an amorphous-crystal interface.

Result under test:
    C(x) = C0 * (1 + (1-k)/k * exp(-v*x/D)),   crystal concentration = C0
x  : distance ahead of the interface, in the amorphous phase
v  : interface speed;  D : impurity diffusivity in the amorphous phase
k  : crystal/amorphous concentration ratio at the interface
C0 : initial uniform concentration of the amorphous layer
Also tested: stored excess, slow approach to the steady state for k < 1/2,
independence of the steady profile from diffusion in the crystal,
and the effect of uniform drift.
Simulated concentrations are in units of C0.
"""
import numpy as np
from scipy.linalg import solve_banded
from scipy.constants import k as k_boltzmann, e as charge


def regrow(k, D, v, layer, growth, h, substeps=10):
    """Consume an initially uniform layer in the laboratory frame.

    The first amorphous cell shrinks as the interface moves through it.
    The free surface is impermeable; the crystal keeps what it receives.
    Returns crystal depths and concentrations (averaged over each h of
    growth), then amorphous positions ahead of the interface and values.
    """
    n = int(round(layer / h))
    dt = h / (v * substeps)
    a = D * dt / h
    base = np.zeros((3, n))
    base[0, 1:] = -a
    base[1] = h + 2 * a
    base[1, -1] = h + a
    base[2, :-1] = -a
    c = np.ones(n)
    width = h
    crystal = np.empty(int(round(growth / h)) * substeps)
    for step in range(crystal.size):
        if width - v * dt < 0.4999 * h:
            # merge the thin remnant with its neighbour, conserving impurity
            c[1] = (width * c[0] + h * c[1]) / (width + h)
            c = c[1:]
            width += h
        new_width = width - v * dt
        b = 2 * D * dt / (new_width + h)
        g = new_width / (new_width + h)   # linear extrapolation to interface
        uptake = k * v * dt
        matrix = base[:, n - c.size:].copy()
        matrix[1, 0] = new_width + b + uptake * (1 + g)
        matrix[0, 1] = -b - uptake * g
        matrix[2, 0] = -b
        matrix[1, 1] = h + a + b
        rhs = h * c
        rhs[0] = width * c[0]
        c = solve_banded((1, 1), matrix, rhs, check_finite=False)
        width = new_width
        crystal[step] = k * ((1 + g) * c[0] - g * c[1])
    crystal = crystal.reshape(-1, substeps).mean(axis=1)
    depth = (np.arange(crystal.size) + 0.5) * h
    x = np.concatenate(([width / 2],
                        width + (np.arange(c.size - 1) + 0.5) * h))
    return depth, crystal, x, c


def two_phase(k, D_am, D_cr, v, drift, c_deep, h, m, n):
    """Steady flux balance with m crystal and n amorphous cells.

    drift is the impurity drift speed away from the interface in the
    amorphous phase; c_deep is imposed at the deep end of the crystal.
    The far amorphous concentration is 1.
    """
    size = m + n + 1
    flux = np.zeros((size + 1, size + 2))
    value_on_right = {0: 0.0, m: 1.0, m + 1: 0.0, size: 1.0}
    for f in range(size + 1):
        in_crystal = f <= m
        D = D_cr if in_crystal else D_am
        speed = v if in_crystal else v - drift
        spacing = h / 2 if f in value_on_right else h
        wr = value_on_right.get(f, 0.5)
        flux[f, f] = speed * (1 - wr) - D / spacing
        flux[f, f + 1] = (speed * wr + D / spacing) * (k if f == m else 1)
    balance = flux[1:] - flux[:-1]
    rhs = -balance[:, 0] * c_deep - balance[:, -1]
    c = np.linalg.solve(balance[:, 1:-1], rhs)
    return c[:m], c[m], c[m + 1:]


def steady_profile(x, k, D, v):
    return 1 + (1 - k) / k * np.exp(-v * x / D)


def slow_crystal(z, k, D, v):
    return 1 - (1 - 2 * k) * np.exp(-k * (1 - k) * v * z / D)


def fitted_length(x, c, limit):
    near = x < limit
    return -1 / np.polyfit(x[near], np.log(np.abs(c[near] - 1)), 1)[0]


# Steady profile, decay length and stored excess: rejection and attraction
for k, D, v in ((0.3, 2.0, 0.5), (2.0, 1.5, 3.0)):
    L = D / v
    z, crystal, x, c = regrow(k, D, v, 75 * L, 60 * L, L / 20)
    profile_error = np.max(np.abs(c - steady_profile(x, k, D, v))) * k
    length_fit = fitted_length(x, c, 5 * L)
    missing = np.sum(1 - crystal) * L / 20
    excess = (1 - k) / k * L
    # mesh and time-step errors are below about one percent
    assert profile_error < 0.01
    assert abs(length_fit / L - 1) < 0.01
    assert abs(missing / excess - 1) < 0.015
    assert abs(crystal[-1] - 1) < 0.003
    print(f"Test k={k}: fitted decay length / (D/v) = {length_fit/L:.4f}")

# Slow approach to the steady state when k < 1/2
k, D, v = 0.1, 2.0, 0.5
L = D / v
z, crystal, x, c = regrow(k, D, v, 65 * L, 45 * L, L / 20)
late = (z > 20 * L) & (z < 35 * L)
assert np.max(np.abs(crystal - slow_crystal(z, k, D, v))[late]) < 0.005
rate_fit = -np.polyfit(z[late] / L, np.log(1 - crystal[late]), 1)[0]
assert abs(rate_fit / (k * (1 - k)) - 1) < 0.03
print(f"Test k={k}: approach rate per D/v of growth = {rate_fit:.4f}")
print(f"Test k={k}: predicted rate k(1-k) = {k*(1-k):.4f}")

# A wrong deep-crystal value must not reach the steady interface
for D_cr in (0.2, 0.6):
    deep, interface, ahead = two_phase(0.3, 1, D_cr, 1, 0, 0.5, 0.04, 300, 350)
    x = (np.arange(350) + 0.5) * 0.04
    assert abs(0.3 * interface - 1) < 0.003
    assert np.max(np.abs(deep[-50:] - 1)) < 0.003
    assert np.max(np.abs(ahead - steady_profile(x, 0.3, 1, 1))) < 0.01
    print(f"Test D_crystal/D={D_cr}: interface C/(C0/k) = {0.3*interface:.5f}")

# Uniform drift changes the decay length to D/(v-drift)
for drift in (-1.0, 0.3):
    _, _, ahead = two_phase(0.3, 1, 0.2, 1, drift, 1.0, 0.04, 150, 500)
    L_drift = fitted_length(x=(np.arange(500) + 0.5) * 0.04, c=ahead, limit=3)
    assert abs(L_drift * (1 - drift) - 1) < 0.01
    print(f"Test drift/v={drift}: decay length / (D/v) = {L_drift:.4f}")

# Example: gold in amorphous silicon, rough typical values
T = 823.0                 # K
v = 0.1                   # nm/s
D = 3.0                   # nm^2/s
k = 0.01
C0 = 1e17                 # cm^-3
layer, growth = 2000.0, 1500.0   # nm
silicon_density = 5e22    # cm^-3, rough
L = D / v
print("Example: gold in amorphous silicon, rough input values")
print(f"Temperature = {T:.0f} K")
print(f"Interface speed v = {v:.2f} nm/s")
print(f"Diffusivity D = {D:.1f} nm^2/s = {D*1e-14:.1e} cm^2/s")
print(f"Partition coefficient k = {k:.2f}")
print(f"Initial concentration C0 = {C0:.1e} cm^-3")
print(f"Amorphous layer = {layer:.0f} nm; regrown = {growth:.0f} nm")
print(f"Regrowth time = {growth/v:.0f} s = {growth/v/3600:.2f} h")
print(f"Decay length D/v = {L:.1f} nm")
print(f"Steady interface concentration C0/k = {C0/k:.2e} cm^-3")
print(f"Rough silicon atom density = {silicon_density:.1e} cm^-3")
print(f"Steady interface gold fraction = {100*C0/k/silicon_density:.3f} at.%")
print(f"Steady stored excess (more than this layer holds) = {C0*(1-k)/k*L*1e-7:.3e} cm^-2")
equal_distance = L * np.log((1 - k) / k)
print(f"Distance where steady excess equals C0 = {equal_distance:.1f} nm")
build_length = L / (k * (1 - k))
z90 = build_length * np.log((1 - 2 * k) / 0.1)
print(f"Build-up length D/[k(1-k)v] = {build_length:.0f} nm")
print(f"Growth for crystal to reach 0.9 C0 in a much thicker layer = {z90:.0f} nm")

z, crystal, x, c = regrow(k, D, v, layer, growth, L / 20)
_, coarse, _, _ = regrow(k, D, v, layer, growth, L / 10)
reached = crystal[-1]
mesh_shift = reached - coarse[-1]
length_now = fitted_length(x, c, 2 * L)
predicted = slow_crystal(z[-1], k, D, v)
assert abs(reached - predicted) < 0.005
assert abs(mesh_shift) < 0.005
assert abs(length_now / L - 1) < 0.05
print(f"Simulated crystal C/C0 at end of regrowth = {reached:.4f}")
print(f"Slow-mode prediction of the same ratio = {predicted:.4f}")
print(f"Shift on halving mesh and time step = {mesh_shift:+.5f}")
print(f"Simulated interface concentration = {reached/k*C0:.2e} cm^-3")
print(f"Decay length fitted to unfinished profile = {length_now:.2f} nm")
for distance in (L, 2 * L, 3 * L, 5 * L):
    steady = C0 * steady_profile(distance, k, D, v)
    actual = C0 * np.interp(distance, x, c)
    print(f"At {distance:.0f} nm: steady {steady:.2e}, "
          f"simulated {actual:.2e} cm^-3")

# Sizes of neglected effects for the same example
surface_excess = c[-1] - 1
assert abs(surface_excess) < 1e-3
print(f"Relative excess at free surface at end = {surface_excess:.1e}")
E_v, E_D, dT = 2.7, 1.5, 10.0     # rough activation energies in eV; K
inverse_change = charge / k_boltzmann * (1 / T - 1 / (T + dT))
v_hot = v * np.exp(E_v * inverse_change)
D_hot = D * np.exp(E_D * inverse_change)
print(f"Rough activation energies: v {E_v:.1f} eV, D {E_D:.1f} eV")
print(f"Decay length if {dT:.0f} K hotter = {D_hot/v_hot:.1f} nm")
C_double = 1e20   # cm^-3, assumed gold level that doubles v (linear law)
print(f"Assumed gold level that doubles v = {C_double:.1e} cm^-3")
L_fast = L / (1 + C0 / k / C_double)
print(f"Decay length with v raised by steady pile-up = {L_fast:.1f} nm")
thermal_voltage = k_boltzmann * T / charge
print(f"Thermal voltage kT/e = {thermal_voltage:.4f} V")
print(f"Field that halves decay length = {10*thermal_voltage/L:.4f} MV/cm")
print("every check passed")
```

Running it gives:

```
Test k=0.3: fitted decay length / (D/v) = 1.0027
Test k=2.0: fitted decay length / (D/v) = 1.0027
Test k=0.1: approach rate per D/v of growth = 0.0897
Test k=0.1: predicted rate k(1-k) = 0.0900
Test D_crystal/D=0.2: interface C/(C0/k) = 1.00000
Test D_crystal/D=0.6: interface C/(C0/k) = 1.00000
Test drift/v=-1.0: decay length / (D/v) = 0.4997
Test drift/v=0.3: decay length / (D/v) = 1.4285
Example: gold in amorphous silicon, rough input values
Temperature = 823 K
Interface speed v = 0.10 nm/s
Diffusivity D = 3.0 nm^2/s = 3.0e-14 cm^2/s
Partition coefficient k = 0.01
Initial concentration C0 = 1.0e+17 cm^-3
Amorphous layer = 2000 nm; regrown = 1500 nm
Regrowth time = 15000 s = 4.17 h
Decay length D/v = 30.0 nm
Steady interface concentration C0/k = 1.00e+19 cm^-3
Rough silicon atom density = 5.0e+22 cm^-3
Steady interface gold fraction = 0.020 at.%
Steady stored excess (more than this layer holds) = 2.970e+13 cm^-2
Distance where steady excess equals C0 = 137.9 nm
Build-up length D/[k(1-k)v] = 3030 nm
Growth for crystal to reach 0.9 C0 in a much thicker layer = 6916 nm
Simulated crystal C/C0 at end of regrowth = 0.4014
Slow-mode prediction of the same ratio = 0.4025
Shift on halving mesh and time step = +0.00174
Simulated interface concentration = 4.01e+18 cm^-3
Decay length fitted to unfinished profile = 29.62 nm
At 30 nm: steady 3.74e+18, simulated 1.52e+18 cm^-3
At 60 nm: steady 1.44e+18, simulated 6.17e+17 cm^-3
At 90 nm: steady 5.93e+17, simulated 2.88e+17 cm^-3
At 150 nm: steady 1.67e+17, simulated 1.25e+17 cm^-3
Relative excess at free surface at end = 3.5e-06
Rough activation energies: v 2.7 eV, D 1.5 eV
Decay length if 10 K hotter = 24.5 nm
Assumed gold level that doubles v = 1.0e+20 cm^-3
Decay length with v raised by steady pile-up = 27.3 nm
Thermal voltage kT/e = 0.0709 V
Field that halves decay length = 0.0236 MV/cm
every check passed
```
